# Comments on Pnam(α00)0ss: from the symbol to the missing satellites

## Problem

K₂SeO₄ is represented by a model crystal whose superspace group Pnam(α00)0ss is a premise. The modulation wave vector is $\mathbf q=\alpha\mathbf a^*$ with $\alpha$ irrational. The numerical data of the model are as follows.

- Assumed cell edges: $a$ = 7.6 Å, $b$ = 10.4 Å, $c$ = 6.0 Å, all angles right.
- Assumed rounded value of $\alpha$: 0.31.
- Given X-ray wavelength: $\lambda$ = 0.71 Å.
- One independent scatterer on the mirror plane, with average position $(x_0,y_0,\tfrac14)$ and assumed $x_0$ = 0.22, $y_0$ = 0.42.
- Its displacement along $\mathbf c$ is $u_z=A\sin2\pi(\bar x_4+\varphi)$, with assumed $A$ = 0.12 Å and $\varphi$ = 0.1.

Find

1. the wave vectors that point group $mmm$ allows on a primitive lattice;
2. the internal translations that the symbol encodes;
3. the reflection conditions;
4. the status, spacing and Bragg angle of the reflections $(h,k,l,m)$ = (1, 0, 1, 1), (2, 0, 1, 1), (2, 1, 0, 1), (2, 1, 0, 2), (0, 2, 1, 0) and (0, 2, 1, 1);
5. a check of the conditions on the structure factor.

**Conventions.** $\mathbf a\cdot\mathbf a^*=1$, without $2\pi$. Positions are columns of fractional coordinates and reciprocal vectors are rows. A reflection $K=(h,k,l,m)$ lies at $\mathbf H=h\mathbf a^*+k\mathbf b^*+l\mathbf c^*+m\mathbf q$. The fourth coordinate is $x_4=\mathbf q\cdot\mathbf r+t$, and physical space is the section $t=0$. The bar in $\bar x_4$ means that $\mathbf r$ is the average position. A letter in the symbol gives the fourth lattice component $v_4$ of a translation, not the shift of $t$.

## Solution in margin comments

### "…where ε = ±1." Why no other integer?

A point operation $R$ maps main reflections to main reflections and the set of all $\mathbf H$ to itself. Hence $\mathbf qR=\varepsilon\mathbf q+\mathbf M$, with integer $\varepsilon$ and $\mathbf M$ in the reciprocal lattice. The inverse operation likewise has an integer $\varepsilon'$. Applying both in turn returns $\mathbf q$, so $(\varepsilon\varepsilon'-1)\mathbf q$ is a reciprocal lattice vector. Since $\mathbf q$ is irrational, $\varepsilon\varepsilon'=1$, and therefore $\varepsilon=\pm1$.

### "The irrational part is fixed." Which part is that?

Average over the $N$ operations of the point group:

$$\mathbf q_i=\frac1N\sum_R\varepsilon(R)\,\mathbf qR,\qquad \mathbf q_r=\mathbf q-\mathbf q_i=-\frac1N\sum_R\varepsilon(R)\,\mathbf M(R).$$

The second formula shows that $\mathbf q_r$ has rational components. The first gives $\mathbf q_iR=\varepsilon\mathbf q_i$, because multiplication by $R$ permutes the terms of the sum.

This excludes the cubic classes. A threefold rotation has $\varepsilon^3=1$, so $\varepsilon=+1$ and $\mathbf q_i$ lies along its axis. Two different threefold axes then force $\mathbf q_i=0$, which contradicts irrationality.

For $mmm$, each mirror reverses one component of $\mathbf q_i$ and keeps the other two. Two nonzero components would make the mirror normal to one of them send $\mathbf q_i$ to neither $+\mathbf q_i$ nor $-\mathbf q_i$. So $\mathbf q_i$ lies along one axis. Taking that axis as $\mathbf a$ gives

$$\varepsilon(m_x)=-1,\qquad \varepsilon(m_y)=\varepsilon(m_z)=+1.$$

For a component $\beta$ along $\mathbf b^*$, the mirror $m_y$ requires $-2\beta$ to be an integer, so $\beta$ is 0 or ½ modulo 1. The same holds along $\mathbf c^*$. The allowed vectors are

$$(\alpha,0,0),\quad(\alpha,\tfrac12,0),\quad(\alpha,0,\tfrac12),\quad(\alpha,\tfrac12,\tfrac12),$$

together with those obtained by permuting the axes. The symbol selects the first, for which every $\mathbf M$ is zero.

### "The shift is 0, s, t, q or h." Where does the list come from?

With $\mathbf M=0$ an operation acts on the fourth coordinate as $x_4\to\varepsilon x_4+v_4$. Moving the origin by $s_4$ changes $v_4$ to $v_4+(\varepsilon-1)s_4$.

- For $\varepsilon=+1$ the origin has no influence on $v_4$. If $R^n=1$, the $n$-th power of the operation is a lattice translation, so $nv_4$ is an integer. The crystallographic orders 1, 2, 3, 4 and 6 give $v_4$ = 0, ½, ±⅓, ±¼ or ±⅙ modulo 1. The letters s, t, q and h stand for the magnitudes ½, ⅓, ¼ and ⅙.
- For $\varepsilon=-1$ the choice $s_4=v_4/2$ removes the shift, and the symbol shows 0.

The three entries 0ss therefore read, with a suitable origin,

$$\begin{aligned}
n_x&:\ (\tfrac12-x_1,\ \tfrac12+x_2,\ \tfrac12+x_3,\ -x_4),\\
a_y&:\ (\tfrac12+x_1,\ \tfrac12-x_2,\ x_3,\ \tfrac12+x_4),\\
m_z&:\ (x_1,\ x_2,\ \tfrac12-x_3,\ \tfrac12+x_4).
\end{aligned}$$

Their product is $(-x_1,-x_2,-x_3,-x_4)$ up to a lattice translation, which is the inversion at the origin.

### "s means half a period." Half a period of what?

It is half a lattice period in $x_4$. The shift of the section coordinate $t$ follows from $t=x_4-\mathbf q\cdot\mathbf r$:

$$t'=\varepsilon t+v_4-\mathbf q\cdot\mathbf v.$$

For $m_z$ the translation $\mathbf v$ is perpendicular to $\mathbf q$, and $t$ moves by ½. For $a_y$ the glide $\mathbf a/2$ contributes, and $t$ moves by $(1-\alpha)/2$ = 0.345. In length units, the modulation has the period $a/\alpha$ = 24.5 Å, and the glide of 3.80 Å covers a fraction 0.155 of it. Subtracting this fraction from ½ gives the same shift.

### "Reflections left fixed obey K·v = integer." The missing two lines

Write an operation as $x\to\Gamma x+v$ in four dimensions. The superspace density is unchanged by it, and $|\det\Gamma|=1$, so substitution in the Fourier integral over one cell gives

$$F(K)=\int\rho_s(x)\,e^{2\pi iK\cdot x}\,d^4x=e^{2\pi iK\cdot v}F(K\Gamma).$$

If $K\Gamma=K$, then $F(K)\,(1-e^{2\pi iK\cdot v})=0$, and $F(K)$ vanishes unless $K\cdot v$ is an integer. An origin shift $s$ adds $(\Gamma-1)s$ to $v$. It leaves $K\cdot v$ unchanged, since $K(\Gamma-1)=0$.

| Operation | Fixed reflections | Condition |
|---|---|---|
| $n_x$ | $0kl0$ | $k+l=2n$ |
| $a_y$ | $h0lm$ | $h+m=2n$ |
| $m_z$ | $hk0m$ | $m=2n$ |

The first row contains no satellites: $m_x$ has $\varepsilon=-1$ and turns $m$ into $-m$. In the second row the glide and the letter s act together. A pure mirror normal to $\mathbf b$ carrying s would give $m=2n$ instead.

The remaining operations add nothing. The twofold operation along $\mathbf a$ requires $h=2n$ on $h00m$, which the last two rows imply. Those along $\mathbf b$ and $\mathbf c$ require $k=2n$ on $0k00$ and $l=2n$ on $00l0$, which the first row implies. The inversion fixes the origin of reciprocal space alone.

### "Satellites surround main reflections." Do they here?

In the plane $h0l$, main reflections need even $h$, while first-order satellites need odd $h$. The permitted first-order satellites thus flank main positions that are themselves extinct.

The same crystal has another symbol if the modulation wave vector is chosen as $\mathbf q'=\mathbf a^*-\mathbf q$, so that $\alpha'=1-\alpha$ = 0.690. The same peak then has $h'=h+m$ and $m'=-m$. The condition $h+m=2n$ becomes $h'=2n$, and the letter on $a_y$ changes from s to 0. The letter on $m_z$ stays s, so the symbol becomes Pnam(α′00)00s.

### "Indexing is straightforward." The six reflections with their units

For the orthogonal cell,

$$H=\sqrt{\left(\frac{h+m\alpha}{a}\right)^2+\left(\frac kb\right)^2+\left(\frac lc\right)^2},\qquad d=\frac1H,\qquad \sin\theta=\frac{\lambda H}{2}.$$

The last relation is Bragg's law. For (1, 0, 1, 1) the component along $\mathbf a^*$ is 1.31 divided by 7.6 Å, or 0.172 Å⁻¹. The component along $\mathbf c^*$ is 0.167 Å⁻¹. Together they give $H$ = 0.240 Å⁻¹.

| $(h,k,l,m)$ | Fixed by | $K\cdot v$ | Status | $d$ (Å) | $\theta$ (°) |
|---|---|---|---|---|---|
| (1, 0, 1, 1) | $a_y$ | 1 | permitted | 4.17 | 4.88 |
| (2, 0, 1, 1) | $a_y$ | 3/2 | extinct | 2.88 | 7.07 |
| (2, 1, 0, 1) | $m_z$ | 1/2 | extinct | 3.14 | 6.50 |
| (2, 1, 0, 2) | $m_z$ | 1 | permitted | 2.79 | 7.30 |
| (0, 2, 1, 0) | $n_x$ | 3/2 | extinct | 3.93 | 5.18 |
| (0, 2, 1, 1) | none | – | permitted | 3.88 | 5.25 |

For an extinct reflection, $d$ and $\theta$ locate the position where the peak is missing. "Permitted" means that no operation forces $F$ to vanish.

### "The structure factor confirms this." Let it do so

An operation carries the displacement along with the atom: $\mathbf u'(\varepsilon\bar x_4+v_4)=R\,\mathbf u(\bar x_4)$. On the mirror plane, $m_z$ then demands $u_z(\bar x_4+\tfrac12)=-u_z(\bar x_4)$, which the given sine satisfies. The four atoms of the cell are

| Average position | $u_z$ |
|---|---|
| $(x_0,\ y_0,\ \tfrac14)$ | $A\sin2\pi(\bar x_4+\varphi)$ |
| $(\tfrac12+x_0,\ \tfrac12-y_0,\ \tfrac14)$ | $-A\sin2\pi(\bar x_4+\varphi)$ |
| $(-x_0,\ -y_0,\ \tfrac34)$ | $A\sin2\pi(\bar x_4-\varphi)$ |
| $(\tfrac12-x_0,\ \tfrac12+y_0,\ \tfrac34)$ | $-A\sin2\pi(\bar x_4-\varphi)$ |

Since $\mathbf q\cdot\mathbf u=0$, $x_4=\bar x_4$. Let $f$ be the scattering amplitude of each atom at the reflection considered. Each atom contributes its usual phase factor times an integral over one period of $x_4$. For the first atom, with $z=2\pi lA/c$,

$$\int_0^1e^{i[z\sin2\pi(s+\varphi)+2\pi ms]}\,ds=(-1)^me^{-2\pi im\varphi}J_m(z).$$

Changing the signs of $A$ and $\varphi$ as in the table gives the other three integrals. With $X_\pm=2\pi(hx_0\pm ky_0+l/4-m\varphi)$ the sum is

$$\frac Ff=2J_m\!\left(\frac{2\pi lA}{c}\right)\left[(-1)^m\cos X_++(-1)^{h+k}\cos X_-\right].$$

At $k=0$ the bracket is $[(-1)^m+(-1)^h]\cos X_+$, which vanishes for odd $h+m$. For $l=1$ the Bessel argument is 0.126, with the ångströms cancelled. The permitted reflections (1, 0, 1, 1) and (0, 2, 1, 1) have $F/f$ = 0.172 and −0.171, while (2, 0, 1, 1) and (0, 2, 1, 0) give 0.

### "m = 2n on hk0m." Yet this model shows no satellite there at all

At $l=0$ the Bessel argument is zero, so every $m\neq0$ vanishes. That is a property of displacements along $\mathbf c$, not a further condition of the group. Along $\mathbf b$, the mirror demands $u_y(\bar x_4+\tfrac12)=u_y(\bar x_4)$, which admits $u_y=B\sin4\pi\bar x_4$. Add this term with an assumed $B$ = 0.05 Å. The four atoms then have the amplitudes $B,-B,B,-B$, and the same integration gives

$$\frac{F(hk02)}f=-2J_1\!\left(\frac{2\pi kB}{b}\right)\left[\cos2\pi(hx_0+ky_0)-(-1)^{h+k}\cos2\pi(hx_0-ky_0)\right].$$

Reflection (2, 1, 0, 2) now has $F/f$ = −0.0492, while (2, 1, 0, 1) remains 0.

**Result.** For Pnam(α00)0ss the conditions are $0kl0$: $k+l=2n$; $h0lm$: $h+m=2n$; $hk0m$: $m=2n$. Of the six reflections, (2, 0, 1, 1), (2, 1, 0, 1) and (0, 2, 1, 0) are extinct by symmetry.